# The Thermodynamic Limit of Luminescent Solar Concentrators: test program

```python
# RESULT UNDER TEST: a luminescent concentrator that turns photons of energy E1
# into photons of lower energy E2, one for one, in a bath at temperature T, has
#   C = Phi2/Phi1 <= Cmax = (E2/E1)^2 exp((E1-E2)/kT)      (dilute light),
# with Phi the photon flux per area and energy in air, and incident light that
# fills the hemisphere evenly. At any occupation f:
#   f2/(1+f2) <= f1/(1+f1) exp((E1-E2)/kT).
# Slab symbols: tau = absorption coefficient times thickness, n = index,
# G = front area / edge area, phi = quantum yield, eps = edge emissivity.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

kB = sc.k / sc.e                       # eV/K
lam1, lam2 = 575.0, 615.0              # nm, rough values for a red dye
T, T_hot, T_sun = 300.0, 330.0, 5800.0  # K
half_angle = 4.65e-3                   # rad, rough solar half-angle
E1, E2 = [sc.h * sc.c / (x * 1e-9) / sc.e for x in (lam1, lam2)]
kT, shift = kB * T, E1 - E2


def c_max(temp):
    return (E2 / E1) ** 2 * np.exp(shift / (kB * temp))


def flux_prefactor(E_joule):           # photons / (m^2 s J) at occupation one
    return 2 * np.pi * E_joule ** 2 / (sc.h ** 3 * sc.c ** 2)


Cmax = c_max(T)
f_sun = 1 / np.expm1(E1 / (kB * T_sun))
f1 = f_sun * np.sin(half_angle) ** 2   # etendue average over the hemisphere
flux1 = flux_prefactor(E1 * sc.e) * f1 * sc.e * 1e-4   # per cm^2 s eV

# --- mode density: count plane waves of a periodic box in two thin shells
axis = np.arange(-100, 101, dtype=np.int32) ** 2
r2 = axis[:, None, None] + axis[None, :, None] + axis[None, None, :]


def shell_count(R, width=4.0):
    return np.count_nonzero((r2 >= (R - width / 2) ** 2)
                            & (r2 < (R + width / 2) ** 2))


mode_ratio = shell_count(95.0 * E2 / E1) / shell_count(95.0)
assert abs(mode_ratio / (E2 / E1) ** 2 - 1) < 5e-3   # lattice granularity
del r2

# --- flux prefactor: black-body energy flux must give Stefan-Boltzmann
kTJ = sc.k * T
power = quad(lambda x: flux_prefactor(x * kTJ) * x * kTJ / np.expm1(x) * kTJ,
             1e-9, 60)[0]
assert abs(power / (sc.sigma * T ** 4) - 1) < 1e-6


# --- entropy of a mode, summed from its photon-number probabilities
def mode_entropy(f):
    m = np.arange(3000)
    logp = m * np.log(f) - (m + 1) * np.log1p(f)
    return -np.sum(np.exp(logp) * logp)


def photon_entropy(f):                 # entropy per added photon, units of k
    h = 1e-4 * f
    return (mode_entropy(f + h) - mode_entropy(f - h)) / (2 * h)


for f in (f1, 1e-3, 0.3):
    assert abs(photon_entropy(f) - np.log1p(1 / f)) < 1e-5


def entropy_limit(fin):                # f2 at which total entropy is unchanged
    g = lambda u: photon_entropy(np.exp(u)) - photon_entropy(fin) + shift / kT
    return np.exp(brentq(g, np.log(fin), np.log(5.0), xtol=1e-12))


# --- vibronic rate model: populations are solved for, not assumed thermal
def net_emission(fin, fout, delta, rates, leak=0.0):
    nv, q = 4, delta / 2               # levels per manifold, vibrational quantum
    s1, s2, kv = rates
    K = np.zeros((2 * nv, 2 * nv))     # K[to, from]
    for base in (0, nv):
        for v in range(1, nv):
            K[base + v - 1, base + v] += v * kv
            K[base + v, base + v - 1] += v * kv * np.exp(-q / kT)
    for v in range(nv - 1):
        for g, e, s, f in ((v, nv + v + 1, s1[v], fin),
                           (v + 1, nv + v, s2[v], fout)):
            K[e, g] += s * f
            K[g, e] += s * (1 + f)
    K[0, nv] += leak
    K[nv, 0] += leak * np.exp(-(E1 - q) / kT)
    K -= np.diag(K.sum(axis=0))
    K[0, :] = 1.0
    rhs = np.zeros(2 * nv)
    rhs[0] = 1.0
    p = np.linalg.solve(K, rhs)
    return sum(s2[v] * ((1 + fout) * p[nv + v] - fout * p[v + 1])
               for v in range(nv - 1))


def kinetic_limit(fin, rates, leak=0.0, extraction=0.0):
    g = lambda u: (net_emission(fin, np.exp(u), shift, rates, leak)
                   - extraction * np.exp(u))
    return np.exp(brentq(g, np.log(1e-12), np.log(100.0), xtol=1e-12))


rng = np.random.default_rng(4)
f_bright = 1e-3
S_limit = {fin: entropy_limit(fin) for fin in (f1, f_bright)}
carnot_shift = E1 * T / T_sun
end_shift = kT * np.log1p(1 / f1)
for trial in range(6):
    rates = (rng.uniform(0.2, 2, 3), rng.uniform(0.2, 2, 3),
             10 ** rng.uniform(-1, 2))
    for fin in (f1, f_bright):
        f_kin = kinetic_limit(fin, rates)
        assert abs(f_kin / S_limit[fin] - 1) < 1e-4
        assert kinetic_limit(fin, rates, leak=0.05) < f_kin
        assert kinetic_limit(fin, rates, extraction=0.05) < f_kin
    # beyond the limiting shift emission persists at any output occupation
    for fin, edge in ((f1, end_shift), (f_sun, carnot_shift)):
        assert net_emission(fin, 1e6, 1.05 * edge, rates) > 0
        assert net_emission(fin, 1e6, 0.95 * edge, rates) < 0
f2 = S_limit[f1]
C_entropy = mode_ratio * f2 / f1
assert abs(C_entropy / Cmax - 1) < 6e-3
x = f_bright / (1 + f_bright) * np.exp(shift / kT)
bright_exact, bright_dilute = x / (1 - x), f_bright * np.exp(shift / kT)
assert abs(bright_exact / S_limit[f_bright] - 1) < 1e-4

# one photon cannot reach ten times the limit; two photons feeding one could
ds_one = photon_entropy(10 * f2) - photon_entropy(f1) + shift / kT
ds_two = ds_one - photon_entropy(f1) + E1 / kT
assert ds_one < 0 < ds_two

# --- slab with back mirror and one open edge; excitation is taken as uniform,
# which puts C about 4 to 6 % too high at L = 300 mm and much too high at
# G = 1e5 with this tau2
n, d, L, phi_real = 1.49, 3.0, 300.0, 0.95       # lengths in mm
tau1, tau2 = 3.0, 0.03                           # rough dye loading
G = L / d
eps = 1 - np.exp(-2 * tau2 * L / d)              # far end is a mirror
a_in = 1 - np.exp(-2 * tau1)                     # sun at normal incidence


def absorptance(tau):                            # from outside, hemisphere
    def g(th):
        inner = np.sqrt(1 - (np.sin(th) / n) ** 2)
        return 2 * np.sin(th) * np.cos(th) * (1 - np.exp(-2 * tau / inner))
    return quad(g, 0, np.pi / 2)[0]


def escape_direct(tau):                          # from inside, depth and angle
    g = lambda z, m: 0.5 * (np.exp(-tau * z / m) + np.exp(-tau * (2 - z) / m))
    return dblquad(g, np.sqrt(1 - 1 / n ** 2), 1, 0, 1)[0]


a1, a2 = absorptance(tau1), absorptance(tau2)
p1, p2 = escape_direct(tau1), escape_direct(tau2)
for a, p, tau in ((a1, p1, tau1), (a2, p2, tau2)):
    assert abs(p / (a / (4 * n ** 2 * tau)) - 1) < 1e-6


def balance(gain, phi, front_open):              # chemical-potential balance
    loss = 4 * n ** 2 * (tau2 + tau1 / Cmax) * (1 - phi) / phi
    return eps * a_in / (a1 / Cmax + front_open * a2 + eps / gain + loss)


def follow_photons(gain, phi, front_open):       # generation by generation
    w1 = tau1 * E1 ** 2 * np.exp(-E1 / kT)
    w2 = tau2 * E2 ** 2 * np.exp(-E2 / kT)
    b1, b2 = w1 / (w1 + w2), w2 / (w1 + w2)
    p_edge = eps / (gain * 4 * n ** 2 * tau2)
    excited, collected = a_in, 0.0
    while excited > 1e-13:
        collected += excited * phi * b2 * p_edge
        excited *= phi * (b1 * (1 - p1) + b2 * (1 - front_open * p2 - p_edge))
    return gain * collected


cases = [(G, 1.0, 0), (G, phi_real, 0), (G, 1.0, 1), (G, phi_real, 1),
         (1e5, 1.0, 0), (1e5, phi_real, 0)]
C_slab = [follow_photons(*c) for c in cases]
for c, value in zip(cases, C_slab):
    assert abs(value / balance(*c) - 1) < 1e-6
    assert value < Cmax
assert C_slab[4] > 0.98 * Cmax                   # holds for uniform excitation
C_simple = G * Cmax / (G + Cmax)
assert abs(C_slab[0] / C_simple - 1) < 0.01


# --- finite bands: ratio of total fluxes at one common chemical potential
def band(E, width):
    return quad(lambda y: y ** 2 * np.exp(-(y - E2) / kT),
                E - width / 2, E + width / 2)[0]


C_equal = band(E2, 0.08) / band(E1, 0.08)
C_wide = band(E2, 0.08) / band(E1, 0.12)
assert abs(C_equal / Cmax - 1) < 0.01 and C_wide < C_equal
reflect = ((n - 1) / (n + 1)) ** 2

print(f"absorbed, emitted wavelength: {lam1:.0f}, {lam2:.0f} nm")
print(f"E1, E2: {E1:.4f}, {E2:.4f} eV")
print(f"E1 - E2: {shift:.4f} eV")
print(f"T: {T:.0f} K; kT: {kT:.5f} eV; (E1-E2)/kT: {shift/kT:.3f}")
print(f"sun: {T_sun:.0f} K, half-angle {half_angle*1e3:.2f} mrad")
print(f"occupation of direct sunlight at E1: {f_sun:.4f}")
print(f"hemisphere-averaged occupation f1: {f1:.3e}")
print(f"incident flux: {flux1:.3e} photons/(cm2 s eV)")
print(f"(E2/E1)^2: {(E2/E1)**2:.4f}; lattice count: {mode_ratio:.4f}")
print(f"exp((E1-E2)/kT): {np.exp(shift/kT):.1f}")
print(f"bound Cmax at {T:.0f} K: {Cmax:.1f}")
print(f"Cmax from entropy and lattice count: {C_entropy:.1f}")
print(f"largest emitted flux: {Cmax*flux1:.3e} photons/(cm2 s eV)")
print(f"limiting occupation f2: {f2:.3e}")
print(f"finite-occupation correction f2/(f1 exp) - 1: "
      f"{f1*np.expm1(shift/kT)/(1+f1-f1*np.exp(shift/kT)):.2e}")
print(f"test at f1 = {f_bright:.0e}: f2 from rates {f_kin:.4f}")
print(f"  full formula {bright_exact:.4f}, dilute {bright_dilute:.4f}")
print(f"shift where bound ends, averaged sun: {end_shift:.3f} eV")
print(f"shift where bound ends, direct sun: {carnot_shift:.3f} eV")
print(f"entropy at 10 x limit, one photon in: {ds_one:.2f} k")
print(f"entropy at 10 x limit, two photons in: {ds_two:.1f} k")
print(f"slab: n {n:.2f}, d {d:.0f} mm, L {L:.0f} mm, G {G:.0f}")
print(f"alpha*d at E1, E2: {tau1:.2f}, {tau2:.2f}")
print(f"normal absorptance at E1: {a_in:.4f}")
print(f"hemispherical absorptance a1, a2: {a1:.4f}, {a2:.4f}")
print(f"escape probability p1, p2: {p1:.4f}, {p2:.4f}")
print(f"edge emissivity: {eps:.4f}")
print(f"G*Cmax/(G+Cmax): {C_simple:.1f}")
print(f"C, ideal dye and filter: {C_slab[0]:.1f}")
print(f"  collection efficiency: {100*C_slab[0]/G:.1f} %")
print(f"C, yield {phi_real:.2f}, filter: {C_slab[1]:.1f}")
print(f"C, ideal dye, no filter: {C_slab[2]:.1f}")
print(f"C, yield {phi_real:.2f}, no filter: {C_slab[3]:.1f}")
print(f"  collection efficiency: {100*C_slab[3]/G:.1f} %")
print(f"C at G = 1e5 if uniformly excited, ideal dye and filter: {C_slab[4]:.1f}")
print(f"C at G = 1e5 if uniformly excited, yield {phi_real:.2f}, filter: {C_slab[5]:.1f}")
print(f"Cmax at {T_hot:.0f} K: {c_max(T_hot):.1f}")
print(f"total-flux bound, both bands 0.08 eV: {C_equal:.1f}")
print(f"total-flux bound, absorbing band 0.12 eV: {C_wide:.1f}")
print(f"n^2 gain of an optically coupled receiver: {n**2:.2f}")
print(f"neglected normal reflection: {100*reflect:.1f} %")
print("all assertions hold")
```

Printed output:

```
absorbed, emitted wavelength: 575, 615 nm
E1, E2: 2.1562, 2.0160 eV
E1 - E2: 0.1402 eV
T: 300 K; kT: 0.02585 eV; (E1-E2)/kT: 5.425
sun: 5800 K, half-angle 4.65 mrad
occupation of direct sunlight at E1: 0.0136
hemisphere-averaged occupation f1: 2.932e-07
incident flux: 1.347e+17 photons/(cm2 s eV)
(E2/E1)^2: 0.8741; lattice count: 0.8776
exp((E1-E2)/kT): 227.0
bound Cmax at 300 K: 198.4
Cmax from entropy and lattice count: 199.2
largest emitted flux: 2.673e+19 photons/(cm2 s eV)
limiting occupation f2: 6.655e-05
finite-occupation correction f2/(f1 exp) - 1: 6.63e-05
test at f1 = 1e-03: f2 from rates 0.2933
  full formula 0.2933, dilute 0.2270
shift where bound ends, averaged sun: 0.389 eV
shift where bound ends, direct sun: 0.112 eV
entropy at 10 x limit, one photon in: -2.30 k
entropy at 10 x limit, two photons in: 66.1 k
slab: n 1.49, d 3 mm, L 300 mm, G 100
alpha*d at E1, E2: 3.00, 0.03
normal absorptance at E1: 0.9975
hemispherical absorptance a1, a2: 0.9988, 0.0666
escape probability p1, p2: 0.0375, 0.2499
edge emissivity: 0.9975
G*Cmax/(G+Cmax): 66.5
C, ideal dye and filter: 66.3
  collection efficiency: 66.3 %
C, yield 0.95, filter: 27.6
C, ideal dye, no filter: 12.2
C, yield 0.95, no filter: 9.7
  collection efficiency: 9.7 %
C at G = 1e5 if uniformly excited, ideal dye and filter: 197.3
C at G = 1e5 if uniformly excited, yield 0.95, filter: 38.1
Cmax at 330 K: 121.2
total-flux bound, both bands 0.08 eV: 198.2
total-flux bound, absorbing band 0.12 eV: 89.6
n^2 gain of an optically coupled receiver: 2.22
neglected normal reflection: 3.9 %
all assertions hold
```
